# Incoherent spinodal of a hydrogen lattice gas and its critical temperature: test program

```python
# Result under test: a hydrogen lattice gas with free energy per site
#   f(c,T) = -u c^2/2 + kB T [c ln c + (1-c) ln(1-c)]
# has the incoherent spinodal kB T = u c(1-c), with maximum T = u/(4 kB) at c = 1/2.
# c: filling of interstitial sites; u: attraction energy (eV); T: temperature (K);
# kB: Boltzmann constant (eV/K). Incoherent: no stress between regions.
# The program also sizes coherency stress, correlation, repulsion and vibration.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

kB = const.k / const.e
gpa_to_ev_per_A3 = 1e9 * 1e-30 / const.e

# Round, roughly typical parameters: hydrogen in an fcc transition-metal film
u = 0.20                  # eV
T_use = 400.0             # K
c_use = 0.30
z = 12                    # nearest neighbours of an octahedral site
a_lat = 3.9               # angstrom
dv_H = 2.8                # angstrom^3, expansion per hydrogen atom
C11, C12, C44 = 230.0, 180.0, 70.0   # GPa
r_rep = 0.10              # eV, repulsion energy r c^3/6
e0 = 0.070                # eV, vibrational quantum at low filling
soft = 0.15               # fractional softening from empty to full


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# Main formulas
Tc = u / (4 * kB)
Ts_use = u * c_use * (1 - c_use) / kB


def curvature(c, T):
    return -u + kB * T / (c * (1 - c))


def spinodal(T):
    s = np.sqrt(1 - T / Tc)
    return (1 - s) / 2, (1 + s) / 2


# Energy of random filling, from explicit neighbour pairs on an fcc lattice
rng = np.random.default_rng(4)
L = 24
half_neighbours = [(1, 0, 0), (0, 1, 0), (0, 0, 1),
                   (1, -1, 0), (0, 1, -1), (1, 0, -1)]
w = u / z
sampled = []
for _ in range(30):
    occ = np.zeros(L**3)
    occ[:round(c_use * L**3)] = 1
    occ = rng.permutation(occ).reshape(L, L, L)
    pairs = sum(np.sum(occ * np.roll(occ, s, axis=(0, 1, 2)))
                for s in half_neighbours)
    sampled.append(-w * pairs / L**3)
E_random = np.mean(sampled)
E_formula = -u * c_use**2 / 2
assert abs(E_random / E_formula - 1) < 0.01   # sampling error

# Explicit counting of arrangements, without Stirling's formula
N = 20000
n = np.arange(N + 1)
fill = n / N
ln_count = gammaln(N + 1) - gammaln(n + 1) - gammaln(N - n + 1)


def counted_f(T):
    return -u * fill**2 / 2 - kB * T * ln_count / N


entropy_curv = -N * np.diff(ln_count, 2)
Tc_count = u / (kB * entropy_curv.min())
assert abs(Tc_count / Tc - 1) < 1e-3          # finite number of sites
for T in (250.0, T_use, 550.0):
    unstable = fill[1:-1][np.diff(counted_f(T), 2) < 0]
    assert np.allclose([unstable[0], unstable[-1]], spinodal(T), atol=1e-3)
assert np.all(np.diff(counted_f(1.01 * Tc), 2) > 0)

# Stress-free energy change when half the sites gain filling delta and half lose it
delta = 0.02
f_count = counted_f(T_use)
i0, di = round(c_use * N), round(delta * N)
split_count = (f_count[i0 + di] + f_count[i0 - di]) / 2 - f_count[i0]
split_formula = curvature(c_use, T_use) * delta**2 / 2
assert abs(split_count / split_formula - 1) < 0.02   # quartic term in delta
assert split_count < 0

# Third and fourth derivatives at the critical point
mp.mp.dps = 40


def f_mp(c):
    return -u * c**2 / 2 + kB * Tc * (c * mp.log(c) + (1 - c) * mp.log(1 - c))


third = float(mp.diff(f_mp, mp.mpf("0.5"), 3))
fourth = float(mp.diff(f_mp, mp.mpf("0.5"), 4))
assert abs(third) < 1e-8
assert abs(fourth / (32 * kB * Tc) - 1) < 1e-8

# Coexistence: symmetric equation against the convex hull of counted energies
c_lo, c_hi = spinodal(T_use)
b_lo = brentq(lambda c: np.log(c / (1 - c)) - u / (kB * T_use) * (c - 0.5),
              1e-9, c_lo)
b_hi = 1 - b_lo
hull = []
for i in range(N + 1):
    while len(hull) > 1:
        p, q = hull[-2], hull[-1]
        if (f_count[q] - f_count[p]) * (i - q) < (f_count[i] - f_count[q]) * (q - p):
            break
        hull.pop()
    hull.append(i)
gap = int(np.argmax(np.diff(hull)))
tangent = fill[[hull[gap], hull[gap + 1]]]
assert np.allclose(tangent, [b_lo, b_hi], atol=2e-3)

# Critical point of the complete free energy with any additional term
grid = np.linspace(0.02, 0.98, 961)
step = 1e-3


def critical_point(extra):
    def total(c, T):
        mix = c * np.log(c) + (1 - c) * np.log(1 - c)
        return -u * c**2 / 2 + kB * T * mix + extra(c, T)

    def curv(T):
        return (total(grid + step, T) - 2 * total(grid, T)
                + total(grid - step, T)) / step**2

    T = brentq(lambda t: curv(t).min(), 50, 2000)
    return T, grid[np.argmin(curv(T))]


T_plain, c_plain = critical_point(lambda c, T: 0 * c)
assert abs(T_plain / Tc - 1) < 1e-4 and abs(c_plain - 0.5) < 2e-3

# Coherency stress: full elastic tensor, plane composition wave along n.
# Layers are flat, thin compared with the crystal, and away from free surfaces.
eye = np.eye(3)
C = (C12 * np.einsum("ij,kl->ijkl", eye, eye)
     + C44 * (np.einsum("ik,jl->ijkl", eye, eye)
              + np.einsum("il,jk->ijkl", eye, eye)))
for i in range(3):
    C[i, i, i, i] += C11 - C12 - 2 * C44


def wave_energy(direction):
    # Energy density (GPa) for unit isotropic misfit, after elastic relaxation
    d = direction / np.linalg.norm(direction)
    acoustic = np.einsum("ijkl,j,l->ik", C, d, d)
    force = np.einsum("ijkl,j,kl->i", C, d, eye)
    amp = np.linalg.solve(acoustic, force)
    strain = (np.outer(amp, d) + np.outer(d, amp)) / 2 - eye
    return 0.5 * np.einsum("ij,ijkl,kl->", strain, C, strain)


Y = C11 + C12 - 2 * C12**2 / C11
assert abs(wave_energy(np.array([1.0, 0, 0])) / Y - 1) < 1e-10
directions = rng.normal(size=(500, 3))
assert min(wave_energy(d) for d in directions) >= Y - 1e-8
v_site = a_lat**3 / 4
eta = dv_H / (3 * v_site)
K_coh = 2 * v_site * Y * gpa_to_ev_per_A3 * eta**2
Tc_coh = (u - K_coh) / (4 * kB)
T_num, _ = critical_point(lambda c, T: K_coh * (c - 0.5)**2 / 2)
assert abs(T_num / Tc_coh - 1) < 1e-4
split_coh = split_count + K_coh * delta**2 / 2
assert split_coh > 0 and Tc_coh < T_use < Ts_use

# Short-range correlation: Bethe formula against cavity-field recursion
T_bethe = w / (2 * kB * np.log(z / (z - 2)))


def cavity_field(T):
    h = 1.0
    for _ in range(6000):
        h = (z - 1) * np.arctanh(np.tanh(w / (4 * kB * T)) * np.tanh(h))
    return h


assert cavity_field(0.995 * T_bethe) > 0.01
assert cavity_field(1.005 * T_bethe) < 1e-6

# Repulsion at high filling
c_rep = (u + r_rep - np.sqrt(u**2 - u * r_rep + r_rep**2)) / (3 * r_rep)
T_rep = c_rep * (1 - c_rep) * (u - r_rep * c_rep) / kB
T_num, c_num = critical_point(lambda c, T: r_rep * c**3 / 6)
assert abs(T_num / T_rep - 1) < 1e-4 and abs(c_num - c_rep) < 2e-3

# Three vibrational modes per hydrogen atom, with filling-dependent quantum
def vib_free(c, T, g):
    e = e0 * (1 - g * c)
    return 3 * kB * T * c * np.log(2 * np.sinh(e / (2 * kB * T)))


def vib_curv(c, T):
    e, de = e0 * (1 - soft * c), -e0 * soft
    x = e / (2 * kB * T)
    return 3 * de / np.tanh(x) - 3 * c * de**2 / (4 * kB * T * np.sinh(x)**2)


def classical_free(c, T):
    return 3 * kB * T * c * np.log(e0 * (1 - soft * c) / (kB * T))


def second_difference(function, c):
    return (function(c + step) - 2 * function(c) + function(c - step)) / step**2


vib_q = vib_curv(0.5, Tc)
vib_numeric = second_difference(lambda c: vib_free(c, Tc, soft), 0.5)
assert abs(vib_numeric / vib_q - 1) < 1e-4
vib_cl = second_difference(lambda c: classical_free(c, Tc), 0.5)
vib_zero = -3 * e0 * soft
zero_numeric = second_difference(lambda c: 1.5 * c * e0 * (1 - soft * c), 0.5)
assert abs(zero_numeric / vib_zero - 1) < 1e-6
T_fixed, _ = critical_point(lambda c, T: vib_free(c, T, 0.0))
assert abs(T_fixed / Tc - 1) < 1e-4
T_vib, c_vib = critical_point(lambda c, T: vib_free(c, T, soft))
assert T_vib > Tc

# Harmonic ground-state width and overlap on neighbouring sites
mass_H = const.m_p + const.m_e
sigma = const.hbar / np.sqrt(2 * mass_H * e0 * const.e) * 1e10
distance = a_lat / np.sqrt(2)
overlap = np.exp(-distance**2 / (8 * sigma**2))


def ground(x):
    return (2 * np.pi * sigma**2)**-0.25 * np.exp(-x**2 / (4 * sigma**2))


middle = distance / 2
integral = quad(lambda x: ground(x) * ground(x - distance),
                middle - 10 * sigma, middle + 10 * sigma,
                epsabs=0, epsrel=1e-9)[0]
assert abs(integral / overlap - 1) < 1e-6

print("INPUTS (round, roughly typical)")
show("attraction u", u, "eV", ".2f")
show("working temperature", T_use, "K", ".0f")
show("working filling", c_use, "", ".2f")
show("neighbours z", z, "", "d")
show("lattice parameter", a_lat, "angstrom", ".1f")
show("expansion per H", dv_H, "angstrom^3", ".1f")
show("C11", C11, "GPa", ".0f")
show("C12", C12, "GPa", ".0f")
show("C44", C44, "GPa", ".0f")
show("repulsion r", r_rep, "eV", ".2f")
show("vibrational quantum, empty limit", e0, "eV", ".3f")
show("fractional softening g", soft, "", ".2f")
print("INCOHERENT RESULT")
show("random-filling energy per site, sampled", E_random, "eV", ".5f")
show("random-filling energy per site, formula", E_formula, "eV", ".5f")
show("critical thermal energy kB Tc", kB * Tc, "eV")
show("critical temperature Tc", Tc, "K", ".1f")
show("Tc from explicit counts", Tc_count, "K", ".1f")
show("spinodal temperature at working filling", Ts_use, "K", ".1f")
show("thermal energy at working temperature", kB * T_use, "eV", ".5f")
show("lower spinodal filling at working T", c_lo)
show("upper spinodal filling at working T", c_hi)
show("lower binodal filling at working T", b_lo)
show("upper binodal filling at working T", b_hi)
show("curvature at working point", curvature(c_use, T_use), "eV")
show("split amplitude", delta, "", ".2f")
show("split energy per site, counted", split_count, "eV", ".3e")
show("split energy per site, quadratic", split_formula, "eV", ".3e")
print("NEGLECTED EFFECTS (each taken alone)")
show("site volume", v_site, "angstrom^3", ".2f")
show("linear strain per unit filling", eta)
show("soft-axis modulus Y", Y, "GPa", ".1f")
show("coherency curvature", K_coh, "eV")
show("coherent critical temperature, thin flat inner layers", Tc_coh, "K", ".1f")
show("coherent split energy per site, thin flat inner layers", split_coh, "eV", ".3e")
show("Bethe critical temperature", T_bethe, "K", ".1f")
show("Bethe / mean-field ratio", T_bethe / Tc)
show("critical filling with repulsion", c_rep)
show("critical temperature with repulsion", T_rep, "K", ".1f")
show("vibrational curvature at Tc, c=1/2", vib_q, "eV")
show("same, classical vibrations", vib_cl, "eV")
show("same, zero-point part alone", vib_zero, "eV")
show("critical temperature with softening", T_vib, "K", ".1f")
show("critical filling with softening", c_vib, "", ".3f")
show("zero-point position spread", sigma, "angstrom", ".3f")
show("neighbour-site distance", distance, "angstrom", ".3f")
show("neighbour wavefunction overlap", overlap, "", ".1e")
print("done: every assertion held")
```

Output:

```
INPUTS (round, roughly typical)
attraction u: 0.20 eV
working temperature: 400 K
working filling: 0.30
neighbours z: 12
lattice parameter: 3.9 angstrom
expansion per H: 2.8 angstrom^3
C11: 230 GPa
C12: 180 GPa
C44: 70 GPa
repulsion r: 0.10 eV
vibrational quantum, empty limit: 0.070 eV
fractional softening g: 0.15
INCOHERENT RESULT
random-filling energy per site, sampled: -0.00899 eV
random-filling energy per site, formula: -0.00900 eV
critical thermal energy kB Tc: 0.0500 eV
critical temperature Tc: 580.2 K
Tc from explicit counts: 580.3 K
spinodal temperature at working filling: 487.4 K
thermal energy at working temperature: 0.03447 eV
lower spinodal filling at working T: 0.2213
upper spinodal filling at working T: 0.7787
lower binodal filling at working T: 0.0807
upper binodal filling at working T: 0.9193
curvature at working point: -0.0359 eV
split amplitude: 0.02
split energy per site, counted: -7.156e-06 eV
split energy per site, quadratic: -7.172e-06 eV
NEGLECTED EFFECTS (each taken alone)
site volume: 14.83 angstrom^3
linear strain per unit filling: 0.0629
soft-axis modulus Y: 128.3 GPa
coherency curvature: 0.0940 eV
coherent critical temperature, thin flat inner layers: 307.4 K
coherent split energy per site, thin flat inner layers: 1.165e-05 eV
Bethe critical temperature: 530.4 K
Bethe / mean-field ratio: 0.9141
critical filling with repulsion: 0.4226
critical temperature with repulsion: 446.7 K
vibrational curvature at Tc, c=1/2: -0.0570 eV
same, classical vibrations: -0.0506 eV
same, zero-point part alone: -0.0315 eV
critical temperature with softening: 795.3 K
critical filling with softening: 0.507
zero-point position spread: 0.172 angstrom
neighbour-site distance: 2.758 angstrom
neighbour wavefunction overlap: 1.2e-14
done: every assertion held
```
